Low-energy theorem for Compton scattering on a spin-1/2 particle

**1. A bound pair in low-frequency light**

Consider two charges e₁, e₂ with masses m₁, m₂, bound by a potential that depends on their separation x. Motion is along the polarization, the total momentum is zero, and the wavelength is much larger than the pair. With ħ = c = 1 the light enters through (pᵢ − eᵢA)²/2mᵢ. The term in A² gives a contact amplitude Σeᵢ²/mᵢ. Since p₁ = p and p₂ = −p, the term linear in A is −gpA, with g = e₁/m₁ − e₂/m₂. In second order, absorption first and emission first give the denominators −(Δₙ − ω) and −(Δₙ + ω), where Δₙ is an excitation energy. The sum is

A(ω) = Σeᵢ²/mᵢ − g² Σₙ 2Δₙ|pₙ₀|²/(Δₙ² − ω²).   (1)

Let M₀ = m₁ + m₂ and μ₀ = m₁m₂/M₀. From p = iμ₀[H,x] follows pₙ₀ = iμ₀Δₙxₙ₀. Inserted into the ground-state expectation value of [x,p] = i, this gives Σₙ 2|pₙ₀|²/Δₙ = μ₀. Therefore

A(0) = e₁²/m₁ + e₂²/m₂ − (m₂e₁²/m₁ + m₁e₂²/m₂ − 2e₁e₂)/M₀ = (e₁ + e₂)²/M₀,   (2)

because e₁²/m₁ = (e₁² + e₁²m₂/m₁)/M₀, and likewise for the second charge. The deviation is

A(ω) − A(0) = −g²ω² Σₙ 2|pₙ₀|²/[Δₙ(Δₙ² − ω²)].   (3)

For masses 1 and 3, charges 2 and −1, and an anharmonic binding potential, the contact term is 4.333. The excited states reduce it to 0.250, which is 1²/4. Light of low frequency sees the total charge and total mass; structure enters at order ω². For a particle with spin there is also an amplitude linear in ω, and current conservation fixes that as well.

**2. Statement and conventions**

A stable particle of spin 1/2 has mass m, charge Ze with e > 0, and magnetic moment (Z + κ)e/2m. Write M = Z + κ and e² = 4πα. The incoming photon has momentum k = ωn and polarization ε. The outgoing one has momentum k' along n', and e' is the complex conjugate of its polarization vector. Both polarizations are transverse and have no time component. The claim is

f = −(α/m)Z² e'·ε + (iαω/2m²){ Z(Z+2κ) σ·(e'×ε)
  − ZM[(n·e') σ·(n×ε) − (n'·ε) σ·(n'×e')]
  − M² σ·[(n'×e')×(n×ε)] } + O(ω²).   (4)

This holds in the laboratory frame, where the target is initially at rest, and in the Breit frame, where the particle momenta satisfy **p** + **p'** = 0. The Pauli matrices act on rest-frame spinors, from which the moving states are obtained by pure boosts. The amplitude is f = 𝓜/(8πm), with spinors normalized to ūu = 2m.

The result is of lowest order in α, with other interactions kept to all orders. Parity is conserved, the form factors are analytic at zero momentum transfer, and a gap separates the particle from all other intermediate states. Photon loops and other massless states are thereby excluded.

**3. Current conservation and the pole terms**

The metric is (+,−,−,−). Let q and q' be the incoming and outgoing photon four-momenta, allowed for now to be virtual, so that p + q = p' + q'. Define T^{μν} by

𝓜 = −e² e'_μ ε_ν T^{μν}.   (5)

It is obtained from the propagator G(x,y) of the particle in a prescribed potential A, by taking the term of second order in A, removing the external poles and going on shell. Under A_μ → A_μ + ∂_μχ,

G(x,y) → exp[−ieZχ(x)] G(x,y) exp[ieZχ(y)].   (6)

Take one potential to be ∂_μχ, with momentum q. The resulting change is −ieZ[χ(x) − χ(y)] times the first-order response to the other potential. The phase at x shifts the final momentum of that response to p' − q, so the term has no pole at p'² = m². The phase at y shifts the initial momentum to p + q, so that term has no pole at p² = m². Amputation on shell removes both. The same argument applies to the other photon, hence

q_ν T^{μν} = 0,  q'_μ T^{μν} = 0.   (7)

The on-shell one-photon vertex, with momentum q entering, can contain γ^μ, σ^{μν}q_ν and q^μ once parity has excluded structures with γ₅. A term in P^μ = p^μ + p'^μ is reducible to these by the Dirac equation. Conservation removes q^μ, because the other two structures vanish when contracted with q_μ. Thus

Γ^μ(q) = F₁(q²)γ^μ + (i/2m)σ^{μν}q_ν F₂(q²),  F₁(0) = Z, F₂(0) = κ,   (8)

where σ^{μν} = (i/2)[γ^μ,γ^ν]. With S(l) = (l̸ + m)/(l² − m²) = (l̸ − m)⁻¹, define the Born tensor

B^{μν} = ū'[Γ^μ(−q')S(p+q)Γ^ν(q) + Γ^ν(q)S(p−q')Γ^μ(−q')]u.   (9)

It is conserved by itself. Since q_νΓ^ν(q) = F₁(q²)q̸ and (p̸ − m)u = 0, we have S(p+q)q̸u = u. In the crossed term p − q' = p' − q, so ū'q̸ = −ū'(p̸' − q̸ − m) and ū'q̸S(p−q') = −ū'. The sum is F₁(q²)ū'[Γ^μ(−q') − Γ^μ(−q')]u = 0. Contraction with q'_μ works in the same way.

At a pole of S the numerator l̸ + m is the sum Σu(l)ū(l) over physical spin states, so B has the same residues as T: products of on-shell vertices. The difference R = T − B has no one-particle pole. By the gap assumption it has a power series at small photon momenta, and both conservation laws hold for it.

**4. Why structure cannot enter at linear order**

Since p² = p'², (p + p')·(q − q') = 0. In the Breit frame p + p' = (2E, **0**), so both photons have the same energy ω. For virtual photons, ω, **q** and **q'** are seven independent variables. With spatial indices i, j, l, equation (7) applied to R reads

ωR^{μ0} = R^{μj}q_j,  ωR^{0ν} = q'_i R^{iν},   (10)

where q_j and q'_i now denote components of the three-vectors. Expand, with coefficients that are matrices in spin space:

R^{ij} = a^{ij} + ωb^{ij} + c^{ijl}q_l + d^{ijl}q'_l + second order.   (11)

Take ωR^{i0} = R^{ij}q_j. At first degree the left side carries a factor ω and a^{ij}q_j does not, so a = 0. At second degree the terms without ω must vanish; in particular d^{ijl}q'_lq_j = 0 for independent vectors, so d = 0. The second law, ωR^{0j} = q'_iR^{ij}, then requires q'_i c^{ijl}q_l = 0, so c = 0. What remains is

R^{0j} = b^{ij}q'_i + second order.   (12)

Finally ωR^{00} = R^{0j}q_j gives, at second degree, ωR₁^{00} = b^{ij}q'_iq_j, where R₁^{00} is the linear part of R^{00}. The right side has no factor ω, so b = 0. For real photons |**q**| and |**q'**| are both ω, and R^{ij} = O(ω²).

Both laws are needed. The expansion of all components through first degree has 128 coefficients for each spin element; one law removes 104 independent combinations, the two together all 128.

An excited spin-1/2 state of mass 1.3m illustrates the result. Coupled through a conserved magnetic transition current, it contributes at order ω²: each vertex contains a field strength, proportional to ω, and the energy denominator stays finite. A γ^μ transition current between unequal masses is not conserved, and its contribution starts at order ω⁰. If the excitation energy is small, the theorem is useful only for ω well below it.

**5. The positive-energy part**

It remains to evaluate B for real photons. In the Breit frame **p** = −(k − k')/2 and **p'** = (k − k')/2. The intermediate momentum is L = (k + k')/2 in the direct term and −L in the crossed term, with energy W = E + ω or E − ω. For an intermediate momentum l of either sign,

S = (1/2E_l)[(E_lγ⁰ − γ·l + m)/(W − E_l) + (E_lγ⁰ + γ·l − m)/(W + E_l)].   (13)

The first numerator is Σu(l)ū(l), the second Σv(−l)v̄(−l). Since E_l² − E² = k·k', W − E_l = ±ω + O(ω²).

For absorption, ε·q = 0 gives iσ^{μν}ε_μq_ν = q̸ε̸, so the vertex is V = Zε̸ + κq̸ε̸/2m. In upper (U) and lower (L) two-component blocks, with (σ·k)(σ·ε) = iσ·(k×ε),

V_UU = V_LL = −(iκ/2m)σ·(k×ε),
V_UL = −(Z + κω/2m)σ·ε,  V_LU = (Z − κω/2m)σ·ε.   (14)

The emission vertex V' follows from k → −k', ω → −ω, ε → e'. To first order u(p) = √(2m)(χ, σ·p χ/2m). For absorption from p to l = p + k, the reduced vertex J = ū(l)Vu(p)/2m is

J = V_UU + V_UL σ·p/2m − σ·l V_LU/2m
 = −(iκ/2m)σ·(k×ε) − (Z/2m)[(σ·ε)(σ·p) + (σ·p)(σ·ε) + (σ·k)(σ·ε)]
 = −(1/2m)[2Z p·ε + iMσ·(k×ε)].   (15)

The first term is the convection current. The second is the energy of a moment Me/2m in the magnetic field ik×ε, which confirms the meaning of κ. For emission from initial momentum p, J' = −(1/2m)[2Z p·e' − iMσ·(k'×e')].

Abbreviate a = k·e', b = k'·ε, β = σ·(k×ε), β' = σ·(k'×e'). In the direct term p·ε = b/2 and L·e' = a/2. In the crossed term emission comes first, with p·e' = −a/2, and absorption starts from −L, with −L·ε = −b/2. The products are

direct: (1/4m²)(Za − iMβ')(Zb + iMβ),
crossed: (1/4m²)(−Zb + iMβ)(−Za − iMβ').   (16)

They enter with denominators +ω and −ω. The terms Z²ab cancel in the difference. The mixed terms add to 2iZM(aβ − bβ'), and the last ones give M²[β',β] = 2iM²σ·[(k'×e')×(k×ε)]. Write B for e'_με_νB^{μν}. The spinor factors (2m)² cancel against 2m·2E_l at this order, so

B₊/2m = (i/2m²ω){ZM(aβ − bβ') + M²σ·[(k'×e')×(k×ε)]}.   (17)

Each J is of order ω, so (17) is linear in ω. Corrections to J or to the denominators enter at order ω².

**6. The negative-energy part**

With v(−l) = √(2m)(−σ·l η/2m, η), the reduced matrix elements are v̄Vu → −V_LU and ū'V'v → V'_UL, up to order ω². The denominators are W + E_l = 2m ± ω + O(ω²). Hence

B₋/2m = (Z − κω/2m)²(σ·e')(σ·ε)/(2m + ω) + (Z + κω/2m)²(σ·ε)(σ·e')/(2m − ω).   (18)

Expand each coefficient to first order:

B₋/2m = (Z²/2m){σ·e', σ·ε} − (ω/4m²)(Z² + 2Zκ)[σ·e', σ·ε]
 = Z² e'·ε/m − (iω/2m²)Z(Z+2κ)σ·(e'×ε).   (19)

The anticommutator is 2e'·ε and the commutator 2iσ·(e'×ε). In this description the negative-energy states supply the Thomson amplitude, the role of the contact term in Section 1.

From (5), f = −e²B/(8πm) = −α(B/2m). Adding (17) and (19), with k = ωn and k' = ωn' to the required order, gives (4) in the Breit frame.

**7. Other frames**

Relative to the laboratory, the Breit frame moves with velocity v = (k − k')/2m to first order. The boost gives ε a time component −v·ε. Adding (v·ε)q/ω removes it, and by (7) leaves the amplitude unchanged. Thus ε → ε + (v·ε)n and e' → e' + (v·e')n'. Here v·ε = −k'·ε/2m and v·e' = k·e'/2m, so the change of e'·ε is

(ω/2m)[−(n'·ε)(n·e') + (n·e')(n'·ε)] = 0.   (20)

The boost is parallel to the particle momenta, so it does not rotate the spins. Changes in the terms already linear in ω are of second order. Equation (4) therefore holds in the laboratory too, where

dσ/dΩ = (ω'/ω)²|f|²,  ω'/ω = 1/[1 + (ω/m)(1 − cosθ)].   (21)

The recoil factor has its own linear term, which must be kept beside that of f.

Relative to the centre-of-mass frame, v = −(k + k')/2m. Then v·ε = −k'·ε/2m and v·e' = −k·e'/2m carry the same sign, and the changes add to −(ω/m)(n'·ε)(n·e'). In that frame f acquires the extra term +(αω/m²)Z²(n·e')(n'·ε). The spin rotation is of order ω².

The full Born amplitude, evaluated with explicit Dirac matrices for random directions and complex polarizations, differs from these formulas by a remainder whose measured power of ω is 2.00 in each of the three frames, as the numerical output shows.

**8. Two limits**

In the forward direction n·e' = n·ε = 0 and (n×e')×(n×ε) = e'×ε. The coefficient of the spin term is Z² + 2Zκ − (Z + κ)² = −κ², so

f = −(α/m)Z² e'·ε − (iαω/2m²)κ² σ·(e'×ε) + O(ω²).   (22)

The anomalous moment alone controls the forward spin dependence at this order, although the total moment M appears at other angles.

For a neutral particle, Z = 0, the Thomson term is absent and

f = −(iαω/2m²)κ² σ·[(n'×e')×(n×ε)] + O(ω²).   (23)

Its cross section starts at order ω², with a coefficient fixed by the moment; interference with structure terms can appear at order ω³ at the earliest, and for an unpolarized target it is absent at that order, because the structure terms of order ω², the electric and magnetic polarizabilities, do not depend on spin, while (23) is traceless in spin.

**9. A numerical case**

Take the round values Z = 1, κ = 2 and ω = 0.01m in the laboratory. The three coefficients in (4) are Z(Z+2κ) = 5, ZM = 3 and M² = 9, and ω/2m = 0.005. Amplitudes below are in units of α/m. Let n = z and n' = x, a scattering angle of 90°.

For ε = x and e' = y the Thomson term vanishes. The first spin term gives −5σ_z, since y×x = −z. The second gives +3σ_z, since n'·ε = 1 and n'×e' = z. In the third, n×ε = y and z×y = −x, which gives +9σ_x. Thus

f = 0.005i(9σ_x − 2σ_z).   (24)

The amplitude without spin flip, from spin up along z, is −0.0100i, and the flip amplitude is 0.0450i. The full Born values are −0.0102i and 0.0447i. The differences are 1.7 and 2.7 times (ω/m)², as expected of second-order terms.

For ε = e' = y, the first two spin terms vanish and the third gives 9σ_y, so f = −1 + 0.045iσ_y. The flip amplitude is −0.0450, against −0.0448 from the full Born term. For linear polarizations the spin part of (4) is i times a Hermitian matrix S, so f†f = (Z²e'·ε)² + S² without a linear term. The square of 0.045 is not a complete correction to the intensity, because omitted terms of order ω² can interfere with the Thomson term.

Circular polarization gives a linear effect. In the forward direction take ε = (x + iy)/√2 and e' = (x − iy)/√2, so that e'×ε = iz. Equation (22) becomes

f = −1 + 0.005 × 4σ_z = −1 + 0.02σ_z.   (25)

The amplitudes are −0.98 for spin up and −1.02 for spin down. The asymmetry of the intensities is

(0.9604 − 1.0404)/(0.9604 + 1.0404) = −0.0400,   (26)

in agreement with the linear estimate −ωκ²/(mZ²) = −0.04. The full Born amplitude gives the same values to the digits quoted. For a composite particle the Born amplitude is not the complete answer beyond linear order: R contributes at order ω², with coefficients that charge, mass and magnetic moment do not determine.

Table of computed values

```
Units: hbar = c = m = 1; amplitudes f in alpha/m
fine-structure constant alpha = 0.007297353
Klein-Nishina test at w = 0.7 m, cos(theta) = 0.3:
  Dirac matrices 0.28177581, formula 0.28177581 (alpha/m)^2
Born tensor conserved for virtual photons: True
Taylor coefficients of the remainder: 128
  fixed to zero by one conservation law (rank): 104
  fixed to zero by both laws (rank): 128
Generic test: Z = 1.3, kappa = 0.8, random directions
  power of w in Born minus theorem, Breit: 2.000
  power of w in Born minus theorem, lab: 1.999
  power of w in Born minus theorem, centre-of-mass: 2.000
  same, positive-energy part alone: 2.000
  same, negative-energy part alone: 2.002
Excited state of mass 1.3 m, transition strength 2.0:
  power of w, conserved transition current: 2.000
  power of w, nonconserved current: 0.000
  power of w, Born + excited - theorem: 2.000
Bound pair: masses 1.0, 3.0; charges 2.0, -1.0 (model units)
  contact term sum e_i^2/m_i = 4.333333
  with excited states at w = 0: 0.250000
  (total charge)^2/(total mass) = 0.250000
  power of w in the deviation: 2.000
Example: Z = 1, kappa = 2, w = 0.01 m, lab frame
  Z(Z+2kappa) = 5, Z(Z+kappa) = 3, (Z+kappa)^2 = 9
  theta = 90 deg, n = z, n' = x; spin quantized along z
  eps=x, eps'=y, up->up: theorem +0.00000-0.01000i, Born -0.00000-0.01017i
  eps=x, eps'=y, up->down: theorem +0.00000+0.04500i, Born -0.00000+0.04473i
  eps=y, eps'=y, up->up: theorem -1.00000+0.00000i, Born -0.99980-0.00000i
  eps=y, eps'=y, up->down: theorem -0.04500+0.00000i, Born -0.04478-0.00000i
  forward, photon helicity +1, n = z
  spin up: theorem -0.98000+0.00000i, Born -0.98000-0.00000i
  spin down: theorem -1.02000+0.00000i, Born -1.02000-0.00000i
  asymmetry (up-down)/(up+down): theorem -0.03998, Born -0.03998
  linear estimate -w kappa^2/(m Z^2) = -0.04000
```
